# In-plane and through-thickness conductivity of a film with insulating columns: verification in Python

```python
"""
Film with insulating circular columns normal to its plane, area fraction f.
Results under test, relative to the dense conductivity s0:
  through the thickness: 1 - f              (exact for full-length columns)
  in the plane:          (1 - f)/(1 + f)    (two-dimensional Maxwell estimate)
Independent roads: boundary-condition solves, a multipole solution of the
square array, and finite-volume solutions in two and three dimensions.
Lengths in the grid solutions are in cells; conductivities are in units of s0.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve

f = 0.2
maxwell = (1 - f) / (1 + f)
through = 1 - f

# ---- Symbolic check of the potentials around one disc in a unit field ----
r, th, a, s = sp.symbols("r theta a s", positive=True)


def laplace_polar(u):
    return sp.simplify(sp.diff(r * sp.diff(u, r), r) / r
                       + sp.diff(u, th, 2) / r**2)


hole = -(r + a**2 / r) * sp.cos(th)
assert laplace_polar(hole) == 0
assert sp.simplify(sp.diff(hole, r).subs(r, a)) == 0
side_field = sp.simplify((-sp.diff(hole, th) / r).subs({r: a, th: sp.pi / 2}))
assert abs(side_field) == 2
outer = -(r + (1 - s) / (1 + s) * a**2 / r) * sp.cos(th)
inner = -2 / (1 + s) * r * sp.cos(th)
assert laplace_polar(outer) == 0 and laplace_polar(inner) == 0
assert sp.simplify((outer - inner).subs(r, a)) == 0
assert sp.simplify((sp.diff(outer, r) - s * sp.diff(inner, r)).subs(r, a)) == 0


# ---- Coated disc: which surrounding medium is left undisturbed? ----
def outside_dipole(medium, fraction):
    """Dipole outside an insulating core with a shell of s0, outer radius 1."""
    core2 = fraction
    matrix = np.array([[1.0, -1 / core2, 0.0],
                       [1.0, 1.0, -1.0],
                       [1.0, -1.0, medium]])
    return np.linalg.solve(matrix, [0.0, 1.0, medium])[2]


for fraction in (0.05, 0.2, 0.6):
    neutral = brentq(outside_dipole, 1e-6, 1.0, args=(fraction,), xtol=1e-13)
    assert abs(neutral - (1 - fraction) / (1 + fraction)) < 1e-9
neutral = brentq(outside_dipole, 1e-6, 1.0, args=(f,), xtol=1e-13)


# ---- Square array of insulating discs, unit pitch, by multipoles ----
def square_array(fraction, terms=25, points=80):
    """Return conductivity from the flux at the cell edge and at the throat."""
    radius = np.sqrt(fraction / np.pi)
    order = np.arange(1, 2 * terms, 2)
    scale = np.sqrt(0.5) ** order
    nodes, weights = np.polynomial.legendre.leggauss(points)
    half = (nodes + 1) / 4

    def value(z):
        z = z[:, None]
        return (z**order + radius**(2 * order) * z**(-order)) / scale

    def slope(z):
        z = z[:, None]
        return order * (z**(order - 1)
                        - radius**(2 * order) * z**(-order - 1)) / scale

    edge = 0.5 + 1j * half
    top = half + 0.5j
    system = np.vstack([value(edge).real, -slope(top).imag])
    target = np.concatenate([np.full(points, 0.5), np.zeros(points)])
    coeff = np.linalg.lstsq(system, target, rcond=None)[0]
    flux_edge = 2 * np.sum(weights / 4 * (slope(edge).real @ coeff))
    width = 0.5 - radius
    throat = 1j * (radius + width * (nodes + 1) / 2)
    flux_throat = 2 * np.sum(weights * width / 2 * (slope(throat).real @ coeff))
    return flux_edge, flux_throat


square, square_throat = square_array(f)
assert abs(square - square_throat) < 1e-5
assert abs(square - maxwell) < 1e-3
assert square < maxwell
crowding = square / (1 - 2 * np.sqrt(f / np.pi))
f_small = 0.01
loss_slope = (1 - square_array(f_small)[0]) / f_small
assert abs(loss_slope - 2) < 0.03


# ---- Finite-volume tools: a link conducts through the open part of a face ----
SUB = (np.arange(8) + 0.5) / 8


def is_open(x, y, centres, radius, box):
    closed = False
    for cx, cy in centres:
        dx = (x - cx + box[0] / 2) % box[0] - box[0] / 2
        dy = (y - cy + box[1] / 2) % box[1] - box[1] / 2
        closed = closed | (dx**2 + dy**2 < radius**2)
    return ~closed


def plane_links(box, centres, radius):
    i = np.arange(box[0])[:, None, None]
    j = np.arange(box[1])[None, :, None]
    first = is_open(i + 1.0, j + SUB, centres, radius, box).mean(axis=2)
    second = is_open(i + SUB, j + 1.0, centres, radius, box).mean(axis=2)
    return [first, second]


def network_matrix(links):
    shape = links[0].shape
    index = np.arange(links[0].size).reshape(shape)
    total = links[0].size
    matrix = diags(np.full(total, 1e-9))  # tiny leak fixes the free constant
    for axis, link in enumerate(links):
        p, q = index.ravel(), np.roll(index, -1, axis).ravel()
        g = link.ravel()
        matrix = matrix + coo_matrix(
            (np.concatenate([g, g, -g, -g]),
             (np.concatenate([p, q, p, q]), np.concatenate([p, q, q, p]))),
            shape=(total, total))
    return matrix.tocsc()


def periodic_conductivity(links, axis):
    n = links[0].shape[axis]
    g = links[axis]
    rhs = -(g - np.roll(g, 1, axis)) / n
    v = spsolve(network_matrix(links), rhs.ravel(),
                permc_spec="MMD_AT_PLUS_A").reshape(g.shape)
    current = g * (v - np.roll(v, -1, axis) + 1 / n)
    return current.sum() / (g.size / n)


# Same resolution (disc radius about 10 cells) for ordered and random columns
cell = 40
radius_px = np.sqrt(f * cell**2 / np.pi)
square_grid = periodic_conductivity(
    plane_links((cell, cell), [(cell / 2, cell / 2)], radius_px), 0)
assert abs(square_grid - square) < 0.01  # finite grid: radius is 10 cells

rng = np.random.default_rng(7)
side = 4 * cell
random_values = []
for sample in range(5):
    centres = []
    while len(centres) < 16:
        trial = rng.uniform(0, side, 2)
        gaps = [np.hypot(*((trial - c + side / 2) % side - side / 2))
                for c in centres]
        if all(gap > 2 * radius_px for gap in gaps):
            centres.append(trial)
    links = plane_links((side, side), centres, radius_px)
    random_values.append(0.5 * (periodic_conductivity(links, 0)
                                + periodic_conductivity(links, 1)))
random_mean = np.mean(random_values)
random_spread = np.std(random_values, ddof=1)
assert 0.55 < random_mean < square_grid

# Rectangular array: columns nearly touch along the second axis
box = (357, 110)
radius_rect = np.sqrt(f * box[0] * box[1] / np.pi)
links = plane_links(box, [(box[0] / 2, box[1] / 2)], radius_rect)
across_rows = periodic_conductivity(links, 0)
along_rows = periodic_conductivity(links, 1)
assert across_rows < 0.5 < maxwell < along_rows < through


# ---- Three-dimensional film between electrodes ----
def film_conductance(fraction, column_layers, contact=0.0, n=24, layers=12):
    """Conductance times thickness/area; contact = contact/film resistance."""
    radius = np.sqrt(fraction * n**2 / np.pi)
    centre = [(0.37 * n, 0.58 * n)]
    flat = plane_links((n, n), centre, radius)
    i = np.arange(n)[:, None, None, None] + SUB[None, None, :, None]
    j = np.arange(n)[None, :, None, None] + SUB[None, None, None, :]
    area = is_open(i, j, centre, radius, (n, n)).mean(axis=(2, 3))
    has_column = (np.arange(layers) < column_layers)[:, None, None]
    vertical = np.where(has_column, area, 1.0)
    lateral = [np.where(has_column, g, 1.0) for g in flat]
    end_factor = 1 / (0.5 + contact * layers)
    bottom, top = vertical[0] * end_factor, vertical[-1] * end_factor
    vertical_links = vertical.copy()
    vertical_links[-1] = 0.0
    ends = np.zeros((layers, n, n))
    ends[0] += bottom
    ends[-1] += top
    rhs = np.zeros((layers, n, n))
    rhs[0] = bottom
    matrix = network_matrix([vertical_links] + lateral) + diags(ends.ravel())
    v = spsolve(matrix.tocsc(), rhs.ravel(),
                permc_spec="MMD_AT_PLUS_A").reshape(rhs.shape)
    return np.sum(bottom * (1 - v[0])) * layers / n**2


full_column = film_conductance(f, 12)
blind_column = film_conductance(f, 6)
contact_ratio = film_conductance(f, 12, 3.0) / film_conductance(0.0, 12, 3.0)
assert abs(full_column - through) < 1e-3
assert abs(contact_ratio - through) < 1e-3
assert through + 0.005 < blind_column < 2 / (1 + 1 / through)

# ---- Worked example: rough typical values for amorphous In-Ga-Zn oxide ----
temperature = 300.0        # K
density = 1e19 * 1e6       # m^-3
mobility = 10.0 * 1e-4     # m^2/Vs
mass = 0.34 * const.m_e    # effective mass
permittivity = 10 * const.epsilon_0
thickness, radius_col = 100e-9, 200e-9
pad = 10e-6                # side of the square electrode
bending = 0.3              # V, assumed band bending at the column wall
contact_res = 1e-5 * 1e-4  # ohm m^2, each contact
strip_length, strip_volt, pad_volt = 100e-6, 0.1, 1e-3

sigma = const.e * density * mobility
sheet_dense = 1 / (sigma * thickness)
pad_dense = thickness / (sigma * pad**2)
contacts_porous = 2 * contact_res / (pad**2 * through)
pitch = radius_col * np.sqrt(np.pi / f)
gap = pitch - 2 * radius_col

depletion = np.sqrt(2 * permittivity * bending / (const.e * density))


def wall_bending(width):
    edge = radius_col + width
    return quad(lambda x: const.e * density / (2 * permittivity)
                * (edge**2 / x - x), radius_col, edge)[0]


depletion_round = brentq(lambda w: wall_bending(w) - bending, 1e-10, 5e-8,
                         xtol=1e-14)
assert abs(depletion_round / depletion - 1) < 0.03
f_dep = f * (1 + depletion_round / radius_col)**2

kt = const.k * temperature
prefactor = (2 * mass * kt / const.hbar**2)**1.5 / (2 * np.pi**2)


def electron_density(eta):
    return prefactor * quad(lambda x: np.sqrt(x) / (1 + np.exp(x - eta)),
                            0, 60)[0]


eta_fermi = brentq(lambda e: electron_density(e) / density - 1, -10, 20)
speed = max(const.hbar * (3 * np.pi**2 * density)**(1 / 3) / mass,
            np.sqrt(3 * kt / mass))
free_path = speed * mobility * mass / const.e
assert free_path < gap / 10
frequency = 0.01 * sigma / (2 * np.pi * 3.9 * const.epsilon_0)

print(f"column area fraction: {f:.3f}")
print(f"in-plane, Maxwell estimate / dense: {maxwell:.4f}")
print(f"through-thickness, exact / dense: {through:.4f}")
print(f"ratio in-plane / through: {maxwell / through:.4f}")
print(f"coated disc, neutral medium / dense: {neutral:.6f}")
print(f"square array, multipole / dense: {square:.6f}")
print(f"square array, grid / dense: {square_grid:.4f}")
print(f"throat mean current density / dense film's: {crowding:.3f}")
print(f"in-plane loss / f at f = {f_small}: {loss_slope:.3f}")
print(f"random columns, mean of 5 samples / dense: {random_mean:.3f}")
print(f"random columns, std deviation of two-direction means: {random_spread:.3f}")
print(f"close rows, current across rows / dense: {across_rows:.3f}")
print(f"close rows, current along rows / dense: {along_rows:.3f}")
print(f"3D film, full columns / dense: {full_column:.4f}")
print(f"3D film half a pitch thick, half-depth columns / dense: {blind_column:.4f}")
print(f"3D film with contacts, porous / dense: {contact_ratio:.4f}")
print(f"temperature: {temperature:.0f} K")
print(f"electron density: {density * 1e-6:.1e} cm^-3")
print(f"mobility: {mobility * 1e4:.1f} cm2/Vs")
print(f"effective mass: {mass / const.m_e:.2f} electron masses")
print(f"relative permittivity: {permittivity / const.epsilon_0:.1f}")
print(f"film thickness: {thickness * 1e9:.0f} nm")
print(f"column radius: {radius_col * 1e9:.0f} nm")
print(f"square-array pitch: {pitch * 1e9:.0f} nm")
print(f"gap between columns: {gap * 1e9:.0f} nm")
print(f"dense conductivity: {sigma / 100:.2f} S/cm")
print(f"in-plane conductivity: {sigma * maxwell / 100:.2f} S/cm")
print(f"through conductivity: {sigma * through / 100:.2f} S/cm")
print(f"sheet resistance, dense: {sheet_dense:.0f} ohm/square")
print(f"sheet resistance, columns: {sheet_dense / maxwell:.0f} ohm/square")
print(f"pad side: {pad * 1e6:.0f} um")
print(f"pad film resistance, dense: {pad_dense:.3f} ohm")
print(f"pad film resistance, columns: {pad_dense / through:.3f} ohm")
print(f"contact resistivity, each: {contact_res * 1e4:.1e} ohm cm2")
print(f"two contacts on column film: {contacts_porous:.1f} ohm")
print(f"assumed wall band bending: {bending:.2f} V")
print(f"wall depletion width, flat: {depletion * 1e9:.2f} nm")
print(f"wall depletion width, round: {depletion_round * 1e9:.2f} nm")
print(f"electrical column fraction: {f_dep:.4f}")
print(f"in-plane with depletion / dense: {(1 - f_dep) / (1 + f_dep):.4f}")
print(f"through with depletion / dense: {1 - f_dep:.4f}")
print(f"Fermi level above band edge: {eta_fermi * kt / const.e:.3f} eV")
print(f"mean free path: {free_path * 1e9:.2f} nm")
print(f"in-plane test: {strip_volt:.1f} V over {strip_length * 1e6:.0f} um")
print(f"in-plane mean field: {strip_volt / strip_length * 1e-8:.1e} MV/cm")
print(f"side field / applied, lone column: {abs(int(side_field))}")
print(f"through test voltage on film: {pad_volt * 1e3:.1f} mV")
print(f"through field: {pad_volt / thickness * 1e-8:.1e} MV/cm")
print(f"1% displacement-current frequency, columns only: {frequency * 1e-9:.0f} GHz")
print("every check passed")
```

Printed output:

```
column area fraction: 0.200
in-plane, Maxwell estimate / dense: 0.6667
through-thickness, exact / dense: 0.8000
ratio in-plane / through: 0.8333
coated disc, neutral medium / dense: 0.666667
square array, multipole / dense: 0.666531
square array, grid / dense: 0.6672
throat mean current density / dense film's: 1.346
in-plane loss / f at f = 0.01: 1.980
random columns, mean of 5 samples / dense: 0.650
random columns, std deviation of two-direction means: 0.004
close rows, current across rows / dense: 0.415
close rows, current along rows / dense: 0.759
3D film, full columns / dense: 0.8001
3D film half a pitch thick, half-depth columns / dense: 0.8493
3D film with contacts, porous / dense: 0.8001
temperature: 300 K
electron density: 1.0e+19 cm^-3
mobility: 10.0 cm2/Vs
effective mass: 0.34 electron masses
relative permittivity: 10.0
film thickness: 100 nm
column radius: 200 nm
square-array pitch: 793 nm
gap between columns: 393 nm
dense conductivity: 16.02 S/cm
in-plane conductivity: 10.68 S/cm
through conductivity: 12.82 S/cm
sheet resistance, dense: 6242 ohm/square
sheet resistance, columns: 9362 ohm/square
pad side: 10 um
pad film resistance, dense: 0.624 ohm
pad film resistance, columns: 0.780 ohm
contact resistivity, each: 1.0e-05 ohm cm2
two contacts on column film: 25.0 ohm
assumed wall band bending: 0.30 V
wall depletion width, flat: 5.76 nm
wall depletion width, round: 5.73 nm
electrical column fraction: 0.2116
in-plane with depletion / dense: 0.6507
through with depletion / dense: 0.7884
Fermi level above band edge: 0.036 eV
mean free path: 0.44 nm
in-plane test: 0.1 V over 100 um
in-plane mean field: 1.0e-05 MV/cm
side field / applied, lone column: 2
through test voltage on film: 1.0 mV
through field: 1.0e-04 MV/cm
1% displacement-current frequency, columns only: 74 GHz
every check passed
```
